# Screened piezoelectric cooling of a cold GaAs two-dimensional electron gas

Q: I am told that, far below the Bloch-Grüneisen temperature, static screening changes the piezoelectric cooling of a GaAs electron sheet from a cubic to a fifth-power law. Screening weakens a force. Why should it change a power of temperature? Start with the force itself.

A: Take a clean, thin electron sheet in an (001) plane, deep inside the crystal. I use atomic units with $k_B=1$ and Gaussian electrostatics. A sound wave has wave vector $\mathbf Q=Q\mathbf n$, polarization $\mathbf e$ and displacement $u\,\mathbf e\,e^{i\mathbf Q\cdot\mathbf r}$. Its strain is $u_{jk}=\frac i2uQ(n_je_k+n_ke_j)$. In a zincblende crystal this produces the polarization $P_i=e_{14}|\epsilon_{ijk}|u_{jk}$, so

$$\mathbf Q\cdot\mathbf P=i e_{14}Q^2u\,c,\qquad c=2(e_xn_yn_z+e_yn_zn_x+e_zn_xn_y).$$

With no free charge, $\nabla\cdot(\kappa\mathbf E+4\pi\mathbf P)=0$ and $\mathbf E=-\nabla\phi$ give $\kappa Q^2\phi+4\pi i\,\mathbf Q\cdot\mathbf P=0$. Hence

$$\phi=g\,c\,u,\qquad g=4\pi e_{14}/\kappa .$$

The powers of $Q$ cancel. The zero-point displacement obeys $|u|^2=1/(2\rho\omega V)$, with mass density $\rho$ and volume $V$, so the squared matrix element is $|M|^2=g^2c^2/(2\rho\omega V)$.

Q: The factor $c$ depends on direction. Could it hide a power of $Q$?

A: No, it depends on angles alone. Take isotropic elasticity for now, with $\omega=sQ$, and let $\theta$ be the angle between $\mathbf Q$ and the sheet normal. For longitudinal sound $\mathbf e=\mathbf n$ and $c=6n_xn_yn_z$. The azimuthal average of $n_x^2n_y^2$ is $\sin^4\theta/8$, hence

$$A_l=\langle c^2\rangle=\tfrac92\sin^4\theta\cos^2\theta .$$

The three polarizations form a complete set, so their $c^2$ add up to $4(n_y^2n_z^2+n_z^2n_x^2+n_x^2n_y^2)$, whose average is $4\sin^2\theta\cos^2\theta+\frac12\sin^4\theta$. Multiply this by $\sin^2\theta+\cos^2\theta=1$ and subtract $A_l$. The $\sin^4\theta\cos^2\theta$ terms have total coefficient $4+\frac12-\frac92=0$, which leaves, for both transverse branches together,

$$A_t=4\sin^2\theta\cos^4\theta+\tfrac12\sin^6\theta .$$

Q: Now the electrons. Emission and absorption have different occupation factors, and the lattice has its own temperature.

A: Let $f$ and $f'$ be the occupations of the lower and upper electron states, separated by $\omega$. Let $N_e$ and $N_l$ be Bose functions at $T_e$ and $T_l$. A Fermi distribution obeys $f(1-f')=e^{\omega/T_e}f'(1-f)$. Therefore

$$f-f'=f(1-f')-f'(1-f)=f'(1-f)/N_e .$$

Emission minus absorption is then

$$f'(1-f)(N_l+1)-f(1-f')N_l=f'(1-f)-(f-f')N_l=(f-f')(N_e-N_l).$$

It vanishes at equal temperatures. The sheet conserves the in-plane wave vector, of size $q=Q\sin\theta$, but not the normal one. With spin included, the electron factor per area is

$$R=2\int\frac{d^2k}{(2\pi)^2}(f-f')\,\delta(E_{k+q}-E_k-\omega).$$

Write $d^2k=m\,dE\,d\varphi$. The delta function has argument $kq\cos\varphi/m+q^2/2m-\omega$ and two roots, so its angular integral is

$$\frac{2}{\sqrt{(kq/m)^2-(\omega-q^2/2m)^2}}\simeq\frac{2m}{k_Fq}.$$

The last form needs $T_e$ and $\omega$ far below the Fermi energy, $q\ll2k_F$ and $\omega\ll v_Fq$. Since $\int dE\,(f-f')=\omega$,

$$R=\frac{2m}{4\pi^2}\,\omega\,\frac{2m}{k_Fq}=\frac{m^2\omega}{\pi^2k_Fq}.$$

Q: For sound travelling along the normal, $q\to0$, and $\omega\ll v_Fq$ fails.

A: It fails in a narrow cone, $\sin\theta\lesssim s/v_F$. There $A_t$ falls as $\sin^2\theta$ and $A_l$ as $\sin^4\theta$, so the cone carries little weight when $s\ll v_F$.

Q: Then give me the power without screening.

A: Multiply the rate by the phonon energy $\omega$. For each mode the golden rule gives, per area,

$$P=\int\frac{d^3Q}{(2\pi)^3}\,\omega\,2\pi\,\frac{g^2A}{2\rho\omega}\,R\,(N_e-N_l).$$

Use $d^3Q=2\pi Q^2dQ\sin\theta\,d\theta$. The $\sin\theta$ of the solid angle cancels the one in $q$:

$$P=\frac{g^2m^2s}{4\pi^3\rho k_F}\int_0^\pi A\,d\theta\int_0^\infty Q^2(N_e-N_l)\,dQ .$$

With $x=sQ/T$, each Bose term gives $\int Q^2N\,dQ=2\zeta(3)T^3/s^3$. The angular integrals of $\sin^4\theta\cos^2\theta$, $\sin^2\theta\cos^4\theta$ and $\sin^6\theta$ are $\pi/16$, $\pi/16$ and $5\pi/16$. Therefore

$$P_3=\frac{2\zeta(3)g^2m^2}{4\pi^3\rho k_F}\left(\frac{a_l}{s_l^2}+\frac{a_t}{s_t^2}\right)(T_e^3-T_l^3),\quad a_l=\frac{9\pi}{32},\quad a_t=\frac{13\pi}{32}.$$

Q: That is the cubic law. A constant screening factor would leave it cubic.

A: The factor is not constant in $q$. The static response, meaning density removed per unit potential energy, is

$$\chi=2\int\frac{d^2k}{(2\pi)^2}\frac{f_k-f_{k+q}}{E_{k+q}-E_k}.$$

Relabelling $\mathbf k\to-\mathbf k-\mathbf q$ in the second term makes it equal to the first. At zero temperature, with principal values,

$$\chi=\frac1{\pi^2}\int_0^{k_F}k\,dk\int_0^{2\pi}\frac{d\varphi}{\alpha+\beta\cos\varphi},\qquad\alpha=\frac{q^2}{2m},\quad\beta=\frac{kq}{m}.$$

The substitution $t=\tan(\varphi/2)$ turns the angular integral into $\int2\,dt/[(\alpha+\beta)+(\alpha-\beta)t^2]$ over the real line. For $\alpha>\beta$ it equals $2\pi/\sqrt{\alpha^2-\beta^2}$. For $\alpha<\beta$ it is proportional to the principal value of $\int dt/(t^2-t_0^2)$, which is zero because the antiderivative $\ln|(t-t_0)/(t+t_0)|/2t_0$ vanishes at both ends. Only $k<q/2$ contributes, and for $q<2k_F$

$$\chi=\frac{2m}{\pi q}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2/4-k^2}}=\frac m\pi .$$

A density wave $\delta n$ in the sheet produces the potential energy $2\pi\delta n/(\kappa q)$. Setting $\delta n=-\chi U$ and $U=U_{\rm ext}+2\pi\delta n/(\kappa q)$ gives $U=U_{\rm ext}/\varepsilon$, where

$$\varepsilon=1+\frac{q_{TF}}q,\qquad q_{TF}=\frac{2m}\kappa .$$

For $q\ll q_{TF}$ the power acquires the factor $1/\varepsilon^2\simeq(Q\sin\theta/q_{TF})^2$. Long waves are screened best, and cooling the sheet leaves only long waves.

Q: So two more powers of $Q$ become two more powers of $T$. Does the prefactor still contain the electron mass?

A: At fixed $k_F$ it does not. The radial integral is now $\int Q^4N\,dQ=24\zeta(5)T^5/s^5$, and

$$\frac{g^2m^2}{q_{TF}^2}=\frac{16\pi^2e_{14}^2}{\kappa^2}\,\frac{\kappa^2}4=4\pi^2e_{14}^2 .$$

The extra $\sin^2\theta$ requires the integrals of $\sin^6\theta\cos^2\theta$, $\sin^4\theta\cos^4\theta$ and $\sin^8\theta$, which are $5\pi/128$, $3\pi/128$ and $35\pi/128$. The result is

$$P_5=\frac{24\zeta(5)e_{14}^2}{\pi\rho k_F}\left(\frac{b_l}{s_l^4}+\frac{b_t}{s_t^4}\right)(T_e^5-T_l^5),\quad b_l=\frac{45\pi}{256},\quad b_t=\frac{59\pi}{256}.$$

The cancellation has a meaning. Under strong screening the density wave is whatever neutralizes the sound wave's potential, $\delta n=-\kappa qU_{\rm ext}/2\pi$. Since $U_{\rm ext}\propto1/\kappa$, neither $m$ nor $\kappa$ remains. The loss for a given density wave scales as $R/\chi^2$, which is also free of $m$. For a small temperature difference the law becomes linear, $P_5\propto5T_l^4(T_e-T_l)$.

Q: You used $q\ll q_{TF}$. The claim I was given mentions only the Bloch-Grüneisen temperature, $T_{BG}=2sk_F$.

A: The claim needs that second condition. Being far below $T_{BG}$ ensures $q\ll2k_F$, which is a different statement. If $q_{TF}\ll2k_F$, there is a range $q_{TF}\ll q\ll2k_F$ where $\varepsilon\simeq1$, and the cubic law holds with screening present. The fifth power takes over at still lower temperature. This cubic range is approached slowly and concerns the piezoelectric channel alone. In GaAs, where $q_{TF}$ is fixed, the deformation potential treated below already dominates the cooling there: with the parameters of the example and $k_F$ raised thirtyfold, it cools about 4 times more at 5 K and 14 times more at 10 K.

The approach to it follows from $1/\varepsilon^2=(q/q_{TF})^2(1-2q/q_{TF}+\dots)$. The new term adds one factor $Q\sin\theta$, and $\int Q^5N\,dQ=120\zeta(6)T^6/s^6$, so

$$P_6=-\frac{240\zeta(6)e_{14}^2}{\pi\rho k_Fq_{TF}}\left(\frac{c_l}{s_l^5}+\frac{c_t}{s_t^5}\right)(T_e^6-T_l^6).$$

Here $c=\int A\sin^3\theta\,d\theta$. The integrals of $\sin^7\theta\cos^2\theta$, $\sin^5\theta\cos^4\theta$ and $\sin^9\theta$ are $32/315$, $16/315$ and $256/315$, giving $c_l=16/35$ and $c_t=64/105$.

Q: Put numbers in. How cold is cold enough?

A: I take rough round values in the regime of a GaAs quantum well: density $n=3\times10^{11}$ cm$^{-2}$, mass 0.067, $\kappa=12.9$, $e_{14}=0.16$ C/m$^2$, $\rho=5.3$ g/cm$^3$, $s_l=5.2$ km/s and $s_t=3.0$ km/s. Then $k_F=\sqrt{2\pi n}=0.137$ nm$^{-1}$ and $q_{TF}=0.196$ nm$^{-1}$. Since $q_{TF}$ is below $2k_F$ by a factor of just 0.7, this sheet has no wide intermediate cubic range. The transverse $T_{BG}$ is 6.3 K, and $s_tq_{TF}$ corresponds to 4.5 K.

With ordinary units restored, the coefficient per electron is

$$\Sigma_5=\frac{24\zeta(5)(e_{14}/e)^2k_B^5}{\pi\hbar^3\rho k_Fn}\left(\frac{b_l}{s_l^4}+\frac{b_t}{s_t^4}\right)=93.7\ \text{eV/(s K}^5).$$

The longitudinal part is small beside the transverse one: their ratio is $(45/59)(3.0/5.2)^4\simeq0.08$. The unscreened coefficient is 366 eV/(s K$^3$).

For $T_e=0.05$ K and $T_l=0.02$ K the two laws give

$$93.7\,(0.05^5-0.02^5)=2.90\times10^{-5}\ \text{eV/s},$$
$$366\,(0.05^3-0.02^3)=0.0428\ \text{eV/s}$$

per electron. The $T^6$ term is $-8.9\%$ of the fifth-power result. Integrating the golden rule with the whole factor $1/(1+q_{TF}/q)^2$, the Fermi functions and the inverse square root gives $2.66\times10^{-5}$ eV/s, or $1.28\times10^{-12}$ W/cm$^2$. The same integral without screening is about 1600 times larger.

At $T_l=0$ the $T^6$ term reaches 10% at 0.056 K, roughly a hundredth of the transverse $T_{BG}$. The local exponent $d\ln P/d\ln T_e$ of the full screened integral, also at $T_l=0$, is 4.98 at 0.01 K, 4.92 at 0.05 K and 4.67 at 0.3 K. The unscreened exponent is still 3.01 at 0.3 K. That temperature is about a twentieth of $T_{BG}$, low enough for the cubic law but not for a clean fifth power.

Q: Does the full integral confirm the coefficients, or just the exponents?

A: It tests both. At $T_e=0.010$ K and $T_l=0.005$ K its ratio to the cubic law is 1.0004. Its ratio to the fifth-power law is 0.982, and adding the $T^6$ term brings this to 1.0005. The angular coefficients were tested separately, by summing over polarizations obtained from the elastic wave equation and the piezoelectric tensor.

Q: The screening was static, but the wave moves. What does that cost?

A: Let $x=\omega/(v_Fq)$. At small $q$ the response is $m/\pi$ times the angular average of $\cos\varphi/(\cos\varphi-x-i0)$, which is $1+x\langle1/(\cos\varphi-x-i0)\rangle$. For $x<1$ the principal part vanishes, as in the integral above. The imaginary part is $\pi\langle\delta(\cos\varphi-x)\rangle=1/\sqrt{1-x^2}$. Hence

$$\chi=\frac m\pi\left(1+\frac{ix}{\sqrt{1-x^2}}\right),\qquad|\chi|^2=\frac{m^2}{\pi^2}\,\frac1{1-x^2}.$$

Under strong screening the power is multiplied by $1-x^2$ relative to static screening. Because $x=s/(v_F\sin\theta)$, the average of $x^2$ replaces $b$ by $a$:

$$\frac{\Delta P}{P_5}=-\frac{\sum a/s^2}{v_F^2\sum b/s^4}=-0.03\%.$$

This leading-order estimate does not treat the cone $x>1$ separately.

Q: At this density exchange is hardly negligible, and the well has a width.

A: Both enter first at the order of the $T^6$ term. In a 10 nm well with hard walls, the mean separation of two electrons across the well is $\bar z=2.07$ nm. Their repulsion is multiplied by $1-q\bar z$ to first order.

For exchange I use a local estimate. The exchange energy at the Fermi edge is $-2k_F/(\pi\kappa)$. Since $dk_F/dn=\pi/k_F$, its density derivative is $-2/(\kappa k_F)$. Multiplied by $\chi=m/\pi$, this has size $X=2m/(\pi\kappa k_F)=0.455$. Together,

$$\varepsilon\simeq\frac{q_{TF}}q+1-q_{TF}\bar z-X .$$

The first term, and with it $P_5$, is unchanged. The value $X=0.455$ belongs to a sheet of zero thickness. In the 10 nm well the width also softens the repulsion inside the exchange integral, which lowers $X$ to about 0.31. The rest then falls from 1 to $1-0.406-0.31\simeq0.28$. In the example the width adds 3.6% of $P_5$ and exchange about 2.8% (4.1% with the thin-sheet $X$), which together cancel about 70% of the $-8.9\%$. The limit of 0.056 K therefore belongs to the thin-sheet model without exchange. A real well may follow the fifth power to higher temperature, but an estimate without correlation cannot say how far.

Q: And the deformation potential, which needs no piezoelectricity?

A: Its energy is $D\nabla\cdot\mathbf u=iDQu$ for longitudinal sound. The factor $i$ puts it a quarter period out of phase with the piezoelectric energy, so the squares add without a cross term. The extra $Q^2$ makes its screened cooling a seventh-power law. With a rough $D=8$ eV it adds 0.03% in the example.

Q: Would I measure $1.28\times10^{-12}$ W/cm$^2$ in a real GaAs device?

A: Not as the total cooling of a device with metallic contacts, because these also carry heat away. To estimate their share I assume a mobility $\mu=10^6$ cm$^2$/Vs. Consider a strip of length $L$ with sheet conductivity $\sigma=ne\mu$, uniform heating $p$ per area and both ends at $T_l$. The Wiedemann-Franz law, with $\mathcal L=\pi^2k_B^2/3e^2$, gives $-\frac{d}{dx}(\mathcal L\sigma T\,dT/dx)=p$. Integrating from the middle, at $T_e$, to an end gives $\mathcal L\sigma(T_e^2-T_l^2)/2=pL^2/8$, so

$$p=\frac{4\mathcal L\sigma(T_e^2-T_l^2)}{L^2}.$$

For $L=1$ mm this is about 770 times the phonon cooling at the same $T_e$ and $T_l$. By this estimate the two become equal at $L=1\ \text{mm}\times\sqrt{771}\simeq28$ mm. The true length is greater, because a strip is cooler towards its ends and loses less heat to phonons there. Warming the electrons also favours the phonons, whose cooling grows faster with $T_e$, but by the same estimate a 1 mm strip must reach about 0.6 K. There the thin-sheet exponent is only 4.6; with the width and exchange corrections it is about 4.9, and the deformation potential adds some 5%. Seeing the clean law near 0.05 K in a strip of that size requires contacts that block heat, or a way of separating their share.

Elastic anisotropy matters too. With rough cubic constants of 119, 54 and 60 GPa for $C_{11}$, $C_{12}$ and $C_{44}$, the fifth-power prefactor is 0.73 of the isotropic one. The exponent stays, because $\omega$ is still proportional to $Q$ in each direction.

Depth is a further concern. The mean transverse phonon wave number, weighted by the screened heat loss, is $5\zeta(6)T_e/[\zeta(5)s_t]=0.0107$ nm$^{-1}$, a wavelength of about 590 nm. A well may lie only about 100 nm below the surface, where reflected and surface waves change the coupling. Image charges at the surface, or at a metal gate, also change the sound wave's potential and its screening. I have not calculated these changes, so neither the bulk number nor its exponent should be applied to a shallow or gated well without them.

Q: And disorder?

A: The transport mean free path here is about 9000 nm, so its product with that wave number is about 97, and the clean calculation is consistent at 0.05 K. For isotropic scattering the leading correction, of order one over this product, raises the cooling by about 2% at 0.05 K but by about 10% at 0.01 K, where it exceeds the $T^6$ term and lowers the exponent from 4.98 to about 4.9. For small-angle scattering it stays below 1%. The product falls in proportion to both temperature and mobility. Once it is near one, an electron scatters within a single sound wavelength, the delta function in $R$ loses its basis, and neither power law follows from this derivation. The fifth power thus needs phonons long compared with both $1/q_{TF}$ and $1/k_F$, but short compared with the mean free path. The numerical output lists the values for this example.

## Computed results

```
Electron density: 3e+11 cm^-2
Effective mass: 0.067 m_e
Dielectric constant: 12.9
Piezoelectric constant e14: 0.16 C/m^2
Mass density: 5.3 g/cm^3
Longitudinal sound speed: 5.2 km/s
Transverse sound speed: 3 km/s
Well width: 10 nm
Mobility: 1e+06 cm^2/Vs
Electron temperature: 0.05 K
Lattice temperature: 0.02 K
Fermi wave number: 0.1373 nm^-1
Thomas-Fermi wave number: 0.1963 nm^-1
Fermi energy: 0.01072 eV
Piezo potential constant g: 1.401 eV/nm
Bloch-Grueneisen T, longitudinal: 10.91 K
Bloch-Grueneisen T, transverse: 6.292 K
Screening T, s_t*qTF/k_B: 4.498 K
T^5 coefficient: 93.66 eV/(s K^5) per electron
T^3 coefficient: 366.1 eV/(s K^3) per electron
Screened law: 2.897e-05 eV/s per electron
Screened full integral: 2.661e-05 eV/s per electron
Screened full integral, converted: 1.279e-12 W/cm^2
Unscreened law: 0.04284 eV/s per electron
Unscreened full integral: 0.04286 eV/s per electron
Reduction by screening, full integrals: 1611
T^6 term relative to T^5 law: -8.93 %
T where T^6 term is 10 % (Tl=0): 0.05636 K
Test 10 mK/5 mK: full/law, unscreened: 1.00037
Test 10 mK/5 mK: full/law, screened: 0.98246
Same with T^6 term: 1.00050
Exponents at 0.001 K, bare and screened: 3.000, 4.998
Exponents at 0.01 K, bare and screened: 3.000, 4.983
Exponents at 0.05 K, bare and screened: 3.000, 4.919
Exponents at 0.1 K, bare and screened: 3.001, 4.851
Exponents at 0.3 K, bare and screened: 3.013, 4.670
Screened deformation exponent at 0.001 K: 6.998
Deformation potential: 8 eV
Deformation/piezo cooling: 0.034 %
Dynamic screening change: -0.032 %
Mean electron separation across well: 2.067 nm
Finite-width change: 3.62 %
Exchange fraction of inverse response: 0.455
Exchange change: 4.06 %
Elastic constants C11, C12, C44: 119.0 54.0 60.0 GPa
Anisotropic/isotropic T^5 prefactor: 0.732
Mean transverse phonon wave number: 0.0107 nm^-1
Corresponding phonon wavelength: 587 nm
Transport mean free path: 9037 nm
Wave number times mean free path: 96.73
k_B Te / Fermi energy: 0.000402
Device length between contacts: 1 mm
Contact/phonon cooling: 771.3
Length for equal cooling: 27.77 mm
```
